Dear Ingrid,

The drain current of your double-gate accumulation-mode fin, biased below flat band, follows from one voltage balance and one integral. Here is the derivation, from the premises to numbers for a 4H-SiC fin of thickness 100 nm.

PREMISES AND CONVENTIONS

The fin is n-type, with the same doping type as its source and drain. It has thickness t between two identical gates, width W parallel to the gate faces and length L from source to drain. The coordinate z runs across the thickness, from z = 0 at one gate face to z = t at the other. The coordinate y runs from the source (y = 0) to the drain (y = L). The elementary charge q is positive, ε is the permittivity of the semiconductor, taken as a scalar, and Cox is the capacitance per area of each gate insulator. Both gates are at the voltage Vg, and all voltages are referred to the source. The drain current Id counts as positive when conventional current enters at the drain.

(a) The donors are uniform and fully ionised, with density Nd.

(b) Each gate depletes a layer of thickness x that holds no mobile carriers. Between the two layers lies a neutral core with electron density Nd. Holes are absent.

(c) The potential varies so slowly along y that Poisson's equation can be solved across z alone at each y.

(d) The electron mobility μ along y is constant. No current flows through the insulators, and there is no generation or recombination, so Id is the same at every y.

(e) The contacts add no resistance. The channel voltage V(y), which is the electron quasi-Fermi potential, thus runs from V(0) = 0 to V(L) = Vd, with Vd ≥ 0.

(f) Insulator and interface charges do not change with bias. They are contained, with the work-function difference, in a constant flat-band voltage Vfb: the bands are flat across the fin where Vg − V = Vfb.

Partial depletion means 0 ≤ x ≤ t/2 at every y. The lower limit excludes accumulation layers, and the upper limit keeps the core from vanishing before the drain.

STEP 1: THE VOLTAGE BALANCE

Take the depletion layer 0 < z < x at some fixed y. Its charge density is qNd, so the electrostatic potential φ obeys

d²φ/dz² = −qNd/ε.

The neutral core has no transverse field, hence dφ/dz = 0 at z = x. One integration from z to x gives

dφ/dz = qNd(x − z)/ε,

and a second one gives

φ(z) = φcore − qNd(x − z)²/(2ε).

The surface at z = 0 therefore lies below the core by qNd x²/(2ε).

By Gauss's law the depletion charge qNd x per area is balanced by an equal and opposite change of charge on the adjacent gate. Relative to flat band, this puts the gate below the surface by qNd x/Cox. The two drops together make up the amount by which Vg − V lies below Vfb:

Vfb + V − Vg = qNd x/Cox + qNd x²/(2ε).   (1)

The other gate gives the same equation by symmetry. Write U = Vfb + V − Vg for the left side. Equation (1) is quadratic in x, and its root with x ≥ 0 is

x = −ε/Cox + √[(ε/Cox)² + 2εU/(qNd)].   (2)

Since U grows with V, the depletion layers thicken from source to drain.

STEP 2: THE MOBILE CHARGE AND THE CURRENT

The core has thickness t − 2x, because both gates take their share. The magnitude of its mobile charge per area of the y–width plane is

Q = qNd(t − 2x).   (3)

The electron density in the core is Nd at every y, so there is no diffusion current along y, and φcore differs from V by a constant. The current is then pure drift in the field of magnitude dV/dy:

Id = μ W Q dV/dy.   (4)

Integrate (4) from source to drain. The left side gives Id L, because Id does not depend on y:

Id L = μ W ∫ Q dV, with V from 0 to Vd.   (5)

STEP 3: CHANGING THE VARIABLE FROM V TO x

At fixed Vg, differentiating (1) gives

dV = qNd(1/Cox + x/ε) dx.   (6)

The factor in front of dx is positive, so V and x map one to one. Let xs be the depletion thickness at the source, from (2) with U = Vfb − Vg, and xd that at the drain, from (2) with U = Vfb + Vd − Vg. Inserting (3) and (6) in (5) yields

Id = μ(W/L)(qNd)² ∫ (t − 2x)(1/Cox + x/ε) dx, with x from xs to xd.

The product under the integral expands to

t/Cox + (t/ε − 2/Cox)x − 2x²/ε.

Integrating term by term gives the result:

Id = μ(W/L)(qNd)² [h(xd) − h(xs)],   (7)

h(x) = t x/Cox + [t/(2ε) − 1/Cox] x² − 2x³/(3ε).   (8)

STEP 4: OUTPUT CONDUCTANCE AND SATURATION

At fixed Vg, Vd enters (7) through xd alone. From (8), h′(x) = (t − 2x)(1/Cox + x/ε), and from (6), dxd/dVd = 1/[qNd(1/Cox + xd/ε)]. The bracket cancels in the product:

∂Id/∂Vd = μ(W/L) qNd(t − 2xd).   (9)

The output conductance is that of a uniform sheet as thick as the core at the drain. It is positive while xd < t/2 and reaches zero at xd = t/2, which is the saturation point. With x = t/2, equation (1) defines the depletion voltage of the whole fin,

Vp = qNd t/(2Cox) + qNd t²/(8ε).   (10)

With the threshold voltage Vth = Vfb − Vp, the condition xd = t/2 becomes Vd = Vg − Vth. Equation (7) thus covers Vth ≤ Vg ≤ Vfb together with 0 ≤ Vd ≤ Vg − Vth.

For the current at saturation, evaluate (8) at t/2:

h(t/2) = t²/(2Cox) + t³/(8ε) − t²/(4Cox) − t³/(12ε) = t²/(4Cox) + t³/(24ε).

Hence

Idsat = μ(W/L)(qNd)² [t²/(4Cox) + t³/(24ε) − h(xs)].   (11)

To carry this value on to larger Vd takes one more premise: the point where the core closes stays at y = L, and the additional voltage drops beyond it.

Now let Vg = Vfb. Then xs = 0, and as Vd tends to zero xd tends to zero as well. Equation (9) becomes

G0 = q μ Nd t W/L,   (12)

the conductance of the whole undepleted fin. It contains neither Cox nor ε.

STEP 5: TRANSCONDUCTANCE

Raise Vg at fixed Vd. By (1), both ends respond as dx/dVg = −1/[qNd(1/Cox + x/ε)], each with its own x. Differentiating (7) gives

∂Id/∂Vg = μ(W/L) qNd[(t − 2xs) − (t − 2xd)] = 2qNd μ(W/L)(xd − xs).   (13)

The factor of two counts the gates. At saturation xd = t/2, and (13) turns into μ(W/L)qNd(t − 2xs). The saturated transconductance therefore equals the conductance ∂Id/∂Vd taken at Vd = 0 for the same Vg, because xd = xs there. You can use this equality to test the model on your curves without knowing μ, Nd or Cox.

STEP 6: A CHECK ON THE NEUTRAL CORE

Premises (b) and (c) can be tested against the solution itself. Differentiate (4) along y at constant Id, with primes for d/dy:

V″ = −V′Q′/Q, where Q′ = −2qNd x′ and x′ = V′/[qNd(1/Cox + x/ε)].

This gives

V″ = 2(V′)²/[Q(1/Cox + x/ε)].   (14)

In the core φ follows V, so Poisson's equation along y demands an electron density n that differs from Nd by n − Nd = εV″/q. The relative departure from neutrality is

δ = εV″/(qNd).   (15)

When xd approaches t/2 at nonzero Id, Q at the drain tends to zero, and V′, V″ and δ there grow without bound. The saturation current (11) is therefore the limiting value of the partial-depletion solution, reached where a neutral core at the drain end is no longer self-consistent.

NUMERICAL ILLUSTRATION

The fin has t = 100 nm. The other device parameters are assumed, so the currents below belong to a model fin:

donor density Nd = 3 × 10¹⁷ cm⁻³
relative permittivity of the semiconductor: 10
relative permittivity of the gate insulator: 4
insulator thickness: 8 nm
mobility μ = 100 cm²/(V s)
width W = 1 µm, length L = 5 µm
flat-band voltage Vfb = 1 V

Bias it at Vg = 0.5 V and Vd = 0.4 V.

Treating the insulator as a parallel-plate capacitor gives Cox = 0.443 µF/cm². Equation (10) then gives Vp = 1.22 V, so Vth = −0.221 V, and saturation begins at Vd = 0.721 V. The chosen drain voltage is below that, and Vg is below Vfb, so (7) applies.

From (2), the depletion thickness per gate is

xs = 27.4 nm at the source,
xd = 41.0 nm at the drain.

The conducting core narrows from 45.3 nm to 18.1 nm. Equations (7) and (8) give

Id = 1.20 µA.

A quick bound confirms the size. Since Q falls from source to drain, (5) places Id between the values found by using the drain-end Q and the source-end Q over the whole length. These are 0.695 µA and 1.74 µA, and the result lies between them.

The remaining quantities at this gate voltage are

output conductance (9): 1.74 µA/V
transconductance (13): 2.62 µA/V
saturation current (11): 1.47 µA

At flat band and vanishing Vd, (12) gives G0 = 9.61 µA/V. An undepleted fin with this conductance would carry 3.85 µA at the same Vd; the depleted one carries a fraction 0.311 of that.

For the neutrality check, (4) gives a field of 1380 V/cm at the drain end of the core. With (14) and (15) the departure there is δ = 1.2 × 10⁻⁴, so at this bias the neutral core is consistent with the solution.

The absence of holes can be checked at Vd = 0, where electrons and holes share one Fermi level. For non-degenerate carriers with effective densities of states Nc and Nv, the hole density in the core is (Nc Nv/Nd) exp(−Eg/kT), where Eg is the band gap, k the Boltzmann constant and T the temperature. At the surface it is larger by the factor exp(qψ/kT), where ψ = qNd x²/(2ε) is the band bending. Within partial depletion ψ is largest at x = t/2, where it equals 0.679 V. Take the compiled gap of 4H-SiC, 3.26 eV (Deguchi 2016), T = 300 K, and assumed values Nc = Nv = 2 × 10¹⁹ cm⁻³. The surface hole density is then 1.9 × 10⁻⁴⁰ times Nd, so at Vd = 0 the hole charge does not disturb the voltage balance (1). For Vd > 0 the absence of holes remains a premise.

Jonas